# Thermal Widths of Coulomb-Blockade Peaks: Single Level versus Metallic Island

## Question

I use Coulomb-blockade conductance peaks as a thermometer at about 0.1 K. One device is a small gated GaAs quantum dot, the other an aluminium island between two tunnel junctions, kept normal by a magnetic field. For both I know the gate lever arm from separate measurements. I convert the full width at half maximum to energy and divide by one fixed multiple of $k$, on the grounds that a thermally broadened peak only reflects the Fermi function of the leads. The fits look good, yet the two devices disagree about the temperature by much more than my lever-arm error. Is the thermal width of a Coulomb peak really universal? If it is not, what sets it, and how can I tell which factor applies?

## Answer

The width is proportional to $kT$ in both devices, but the factor differs. The Fermi function of the leads is only half of the story: it also matters how many final states the electron finds on the island.

### Setting and conventions

I use atomic units in the algebra, $e=\hbar=1$. Let $\delta$ be the energy needed to bring one electron from the Fermi level of the leads onto the island, and let $x=\delta/kT$. The gate moves $\delta$ through zero. Write $f(x)=1/(e^x+1)$.

The assumptions are these:

- $kT$ is far below the charging energy $e^2/C$, so two charge states matter, with occupations $P_0$ and $P_1$.
- Tunnelling is weak, so electrons pass one at a time at golden-rule rates.
- The bias energy $v$ is far below $kT$, the couplings do not depend on energy, and both leads have the same temperature.

Lead $r=L,R$ has coupling $g_r$. At zero bias, electrons enter at rate $g_r\kappa(\delta)$ and leave at rate $g_r\bar\kappa(\delta)$. Detailed balance requires
$$\bar\kappa(\delta)=e^{\delta/kT}\kappa(\delta).$$

### One conductance formula for both devices

Raise the left lead by $v_L$ and lower the right one by $v_R$, with $v_L+v_R=v$. The cost of entry becomes $\delta-v_L$ from the left and $\delta+v_R$ from the right. To first order the total entry rate is
$$g_L\kappa(\delta-v_L)+g_R\kappa(\delta+v_R)=(g_L+g_R)\kappa-(g_Lv_L-g_Rv_R)\kappa'.$$
Choose the split so that $g_Lv_L=g_Rv_R$. The last term vanishes, and the same happens for the exit rate. The occupations then keep their equilibrium values:
$$\frac{P_1}{P_0}=\frac{\kappa}{\bar\kappa}=e^{-x},\qquad P_0=\frac{1}{1+e^{-x}}.$$
This choice costs no generality. Any other split moves both leads together relative to the island, which is a small gate shift. In equilibrium no current flows at any gate setting, so the shift changes the current only at second order.

The particle current through the left contact is entry minus exit:
$$I=g_L\kappa(\delta-v_L)\left[P_0-P_1e^{(\delta-v_L)/kT}\right]
=g_L\kappa(\delta-v_L)P_0\left[1-e^{-v_L/kT}\right].$$
The second form uses $P_1=P_0e^{-x}$. To first order the bracket is $v_L/kT$, and the chosen split gives $v_L=v\,g_R/(g_L+g_R)$. Hence
$$G=\frac{I}{v}=\frac{g_Lg_R}{g_L+g_R}\,\frac{P_0\,\kappa(\delta)}{kT}.\tag{1}$$
The factor $P_0$ is the same function of $x$ for a nondegenerate level and for a metallic island. Any difference in shape comes from $\kappa$.

### A single nondegenerate level

The electron must arrive at one energy, so $\kappa=f(x)$, and $g_r=\gamma_r$ is the level width due to lead $r$. Since $P_0=1-f(x)$,
$$f(1-f)=\frac{e^x}{(e^x+1)^2}=\frac{1}{(e^{x/2}+e^{-x/2})^2}=\frac{1}{4\cosh^2(x/2)},$$
$$G=\frac{\gamma_L\gamma_R}{\gamma_L+\gamma_R}\,\frac{1}{4kT\cosh^2(x/2)}.\tag{2}$$
Half maximum means $\cosh^2(x/2)=2$, or $x=\pm2\,\mathrm{arccosh}\sqrt2$. The full width is
$$W_{\rm level}=4\,\mathrm{arccosh}(\sqrt2)\,kT=3.53\,kT.$$

### A metallic island

Now the island has a continuum of empty states. An electron that lands at island energy $E$ must come from lead energy $E+\delta$, because the charging cost $\delta$ has to be paid. With $g_r=1/R_r$, where $R_r$ is the junction resistance,
$$\kappa(\delta)=\int dE\,f\!\left(\frac{E+\delta}{kT}\right)\left[1-f\!\left(\frac{E}{kT}\right)\right].$$
Put $b=E/kT$ and $a=b+x$. Writing out the Fermi functions gives
$$f(a)[1-f(b)]=\frac{e^b}{(e^a+1)(e^b+1)},\qquad
f(b)-f(a)=\frac{e^a-e^b}{(e^a+1)(e^b+1)}.$$
Their ratio is $e^b/(e^a-e^b)=1/(e^x-1)$, which does not depend on $E$. The remaining integral, $\int dE\,[f(b)-f(a)]$, is zero at $\delta=0$. Its derivative with respect to $\delta$ is the total drop of a Fermi function, which is 1. It therefore equals $\delta$, and
$$\kappa(\delta)=\frac{\delta}{e^x-1}.$$
Inserting this in (1), with $g_Lg_R/(g_L+g_R)=1/(R_L+R_R)$ and $P_0=e^x/(e^x+1)$, gives
$$G=\frac{1}{R_L+R_R}\,\frac{x\,e^x}{e^{2x}-1}=\frac{1}{R_L+R_R}\,\frac{x}{2\sinh x}.\tag{3}$$
The maximum, at $x\to0$, is half the series conductance. Half maximum requires $x/\sinh x=1/2$, whose positive root is $x^*=2.177$, so
$$W_{\rm metal}=2x^*kT=4.35\,kT.$$

### Why the metallic peak is wider

Divide (3) by (2), each normalized to its own maximum, and use $\sinh x=2\sinh(x/2)\cosh(x/2)$:
$$\frac{x}{\sinh x}\cosh^2\frac x2=\frac x2\coth\frac x2 .$$
This is 1 at the centre and larger than 1 everywhere else, because $\tanh y<y$ for $y>0$ and the expression is even. Far from the centre it grows as $|x|/2$.

The physical reason shows on the flank $\delta\gg kT$. A single level needs a lead electron with the full energy $\delta$, with probability $e^{-x}$. In the metal, the cost can be shared between an excited electron in the lead and a thermally emptied state below the Fermi level of the island. For $-\delta<E<0$, away from the ends of the interval, the integrand is about $e^{-(E+\delta)/kT}e^{E/kT}=e^{-x}$, whatever the sharing. The window of possible energies has width $\delta$, so the rate carries an extra factor that grows with detuning.

### Spin degeneracy

If $d$ degenerate states can take the electron and charging forbids a second one, entry has $d$ channels and each occupied state has one way out. Then $\kappa=d\,f(x)$ and $P_1/P_0=d\,e^{-x}$. The steps that led to (1) still hold, and
$$G\propto\frac{d}{(e^x+1)(1+d\,e^{-x})}=\frac{d}{e^x+d\,e^{-x}+1+d}.$$
Set $x=\tfrac12\ln d+u$. The denominator becomes $2\sqrt d\cosh u+1+d$, smallest at $u=0$. At half maximum it has doubled:
$$2\sqrt d\cosh u+1+d=2(2\sqrt d+1+d)\;\Rightarrow\;\cosh u=2+\frac{1+d}{2\sqrt d}.$$
For $d=1$ this returns $3.53\,kT$. For a spin doublet, $d=2$, the full width is $3.57\,kT$ and the peak sits at $\delta=0.35\,kT$. Spin thus changes the factor by 1.2 %, far less than the step to a metal.

### Between the two limits

Let the dot have levels $\varepsilon_p$ with equal couplings, measured from the level that the next electron fills in the ground state. The argument for (1) applies to each level separately, since the chosen bias split leaves every configuration at its equilibrium weight. Entry through level $p$ needs that level to be empty:
$$G=\frac{\gamma_L\gamma_R}{\gamma_L+\gamma_R}\,\frac{P_0}{kT}\sum_p\left[1-F_N(p)\right]f\!\left(\frac{\varepsilon_p+\delta}{kT}\right),$$
where $F_N(p)$ is the thermal occupation of level $p$ at fixed electron number $N$. For $kT$ far below the spacing $D$, one term survives near the peak and (2) returns. For $kT\gg D$, $F_N$ approaches a Fermi function, the sum becomes $1/D$ times the metallic integral, and (3) returns with $1/R_r=\gamma_r/D$.

For an equidistant ladder of nondegenerate levels the formula gives:

| $kT/D$ | width$/kT$ |
|---|---|
| 0.1 | 3.53 |
| 0.2 | 3.60 |
| 0.5 | 4.13 |
| 1 | 4.26 |
| 5 | 4.34 |

Most of the change happens between $kT=0.2D$ and $0.5D$. A dot can therefore leave the single-level regime while $kT$ is still below its level spacing.

These formulas were tested against rate equations solved at small bias, with unequal couplings 0.7 and 1.9, at five detunings from $x=-3.1$ to $4.0$. The single level, the spin doublet, an irregular five-level dot and a metallic island with six charge states all agreed to within a relative $10^{-5}$.

### Your two devices at 0.1 K

Take $kT=8.617$ µeV. For the dot, let the level spacing be 200 µeV, $e^2/C=1000$ µeV, and the lever arm 0.10 eV/V. For the island, let $e^2/C=400$ µeV, the lever arm be 0.05 eV/V, and each junction have 1 MΩ. The expected widths are

- dot: $3.5255\times8.617=30.4$ µeV, which is $30.4/0.10=304$ µV, or 0.304 mV on the gate;
- island: $4.3546\times8.617=37.5$ µeV, or 0.75 mV on the gate.

If you read the island with the level factor, you get $kT=37.5/3.5255=10.6$ µeV, which is 123.5 mK: 23.5 % above the true temperature. If you read the dot with the metallic factor, you get $30.4/4.3546=6.98$ µeV, which is 81.0 mK: 19.0 % below it. With one common factor, whichever of the two you choose, the devices disagree by the ratio $4.3546/3.5255=1.235$.

This assumes an independent lever arm, as you have. Its relative error passes directly into $T$. If you had instead calibrated the gate by a width $w_0$ at a known temperature $T_0$, on the same device in the same regime, you would find $T=T_0w/w_0$ and the factor would cancel. The lever arm from that calibration would still be wrong if the wrong factor had been used.

### A good fit does not settle the matter

I fitted $A/\cosh^2(\delta/2kT_{\rm fit})$ to a noise-free metallic peak by unweighted least squares over $|\delta|\le10\,kT$, with $A$ and $T_{\rm fit}$ free. The largest misfit was 0.14 % of the peak height, yet $T_{\rm fit}=1.24\,T$. On a linear scale, ordinary noise would hide the difference.

The peak height is a better guide. With the couplings fixed, (2) gives a height proportional to $1/T$, while (3) gives a constant. For lead widths of 0.20 µeV each, (2) gives a dot peak that falls from 0.706 to 0.353 µS between 0.1 and 0.2 K; the lifetime width discussed below lowers these values to 0.697 and 0.351 µS. The island peak stays at $1/(2\times2\ \mathrm{M\Omega})=0.25$ µS.

### How far real devices depart from this

The parameters above are rough, plausible values for such devices, but dot couplings vary widely with gate voltage, and junction resistances with the thickness of the oxide barrier. The island, taken as $1000\times100\times30$ nm with roughly 180 electrons per nm³, has a free-electron level spacing of about 0.014 µeV. With $kT$ some 600 times larger, it is safely metallic.

**Dot.** Without a field that splits the spin states, the 1.2 % spin correction applies. A splitting comparable to $kT$ matters more: the upper spin state then acts as a nearby excited level, and at a splitting of $2kT$ the width reaches $3.75\,kT$. The factor 3.53 returns only when the splitting is many times $kT$. The level also has a lifetime width of $0.20+0.20=0.40$ µeV. Averaging a Lorentzian of that full width over $-df/dE$ widens the peak by 0.9 %. A dc bias of 2 µV adds 0.14 % to the width of $I/v$ (0.41 % for $dI/dv$ at that bias, 0.20 % for a lock-in excitation of 2 µV rms), and excited levels are negligible at this temperature. At 1.16 K, however, $kT$ would be half the level spacing. The ladder of nondegenerate levels then gives $4.13\,kT$, and the single-level factor would read 17 % high. If each level is a spin doublet at the same spacing, the same two-charge-state formula gives $4.26\,kT$ and the reading is 21 % high. At this temperature $kT=0.1\,e^2/C$, and the neighbouring charge states raise these two widths slightly, to $4.14\,kT$ and $4.27\,kT$.

**Island: bias and heating.** The 2 µV dc bias widens the peak in $I/v$ by 0.07 % (0.20 % for $dI/dv$, 0.10 % for a lock-in excitation of 2 µV rms), and further charge states are negligible here. Even at $kT=0.1\,e^2/C$ the width is only $4.39\,kT$. To estimate self-heating, ignore phonon cooling and the effect of charging on heat flow. For equal junctions of resistance $R$, a lead at potential $u=\pm v/2$ delivers the heat current
$$\frac1R\left[\frac{u^2}{2}+\frac{\pi^2k^2}{6}(T^2-T_e^2)\right]$$
to island electrons at temperature $T_e$. Setting the sum over both leads to zero gives $T_e^2=T^2+3v^2/(4\pi^2k^2)$, a rise of 0.2 % for $v/kT=0.232$.

**Island: virtual tunnelling.** Charge fluctuations also shift the two charge states. Let $a=\sum_rR_K/(4\pi^2R_r)$, with $R_K=h/e^2$. The golden-rule rate corresponds to a spectral weight $A(\omega)=a\omega/(1-e^{-\omega/kT})$ for transferring an electron and leaving an excitation energy $\omega$. In second order the shifts are $-P\!\int A/(\omega+\delta)\,d\omega$ for the state without the electron and $-P\!\int A/(\omega-\delta)\,d\omega$ for the state with it. Their difference changes the gap by
$$\Delta\delta=-2\delta\,P\!\int\frac{A(\omega)}{\omega^2-\delta^2}\,d\omega
=-2a\delta\,P\!\int_0^{e^2/C}\frac{\omega\coth(\omega/2kT)}{\omega^2-\delta^2}\,d\omega .$$
Only the even part of $A$, which is $\tfrac12a\omega\coth(\omega/2kT)$, contributes. The cutoff marks roughly where other charge states enter, so this is an estimate. At the half-maximum detuning the integral is about 2.4, and with $a=0.0013$ the gap shrinks by roughly 0.6 %. Including the neighbouring charge states explicitly, instead of a cutoff, raises the estimate to 0.9 %. Taken alone, this would widen the peak by about that much.

Lifetime effects are of the same order in $a$. At the peak, entry and exit through two junctions give a total rate of $4kT/R$, or $0.016\,kT$ in energy. I have not calculated their combined effect on the width, so an uncertainty of order one per cent remains. Both estimates scale as $1/R$. With 100 kΩ junctions they would be ten times larger, and (3) would no longer suffice for accurate thermometry.

For the devices as specified, start from 3.53 for the dot if its spin splitting is many times $kT$, from 3.57 if the splitting is far below $kT$, and from 4.35 for the island. In between, the splitting must enter the fit. The lifetime width of this dot raises 3.53 to 3.56. What you obtain is the electron temperature, which need not equal that of the refrigerator. The numerical output lists most of the values used here.

## Computed results

```
Width, nondegenerate level: 3.5255 kT (rates 3.5255)
Width, metallic island: 4.3546 kT (rates 4.3546)
Half-maximum root x* of x/sinh x = 1/2: 2.1773
Width, spin-degenerate level: 3.5679 kT (rates 3.5679)
Peak shift, spin-degenerate level: 0.3466 kT
Ratio metal/level: 1.2352; inverse 0.8096
Ladder, kT/spacing = 0.1: width 3.5260 kT
Ladder, kT/spacing = 0.2: width 3.5986 kT
Ladder, kT/spacing = 0.5: width 4.1316 kT
Ladder, kT/spacing = 1.0: width 4.2630 kT
Ladder, kT/spacing = 2.0: width 4.3122 kT
Ladder, kT/spacing = 5.0: width 4.3383 kT
Level-shape fit to metal peak: T_fit/T = 1.2372
Largest misfit of that fit: 0.14 % of peak height
Temperature: 0.100 K; kT = 8.617 micro-eV
Dot: spacing 200, e^2/C 1000 micro-eV
Dot: level width per lead 0.20 micro-eV
Dot: lever arm 0.10 eV/V
Island: e^2/C 400 micro-eV; lever arm 0.05 eV/V
Island: each junction 1.0 Mohm
Bias: 2.0 microvolt; eV/kT = 0.2321
Dot width: 30.38 micro-eV
Dot width on gate: 0.3038 mV
Island width: 37.53 micro-eV
Island width on gate: 0.7505 mV
Island T, metal factor: 100.00 mK
Island T, level factor: 123.52 mK (+23.5 %)
Dot T, level factor: 100.00 mK
Dot T, metal factor: 80.96 mK (-19.0 %)
Dot peak at T, 2T: 0.7062, 0.3531 microS
Island peak at T, 2T: 0.2500, 0.2500 microS
Dot, spin degeneracy: width +1.20 %
Dot, lifetime broadening: width +0.88 %
Dot, excited levels: width +2.7e-08 %
Dot, finite bias: width +0.14 %
Island, finite bias: width +0.07 %
Island, extra charge states: width +1.2e-06 %
Island at kT = 0.1 e^2/C: width 4.3909 kT
Island, self-heating estimate: T +0.20 %
Island, coupling a: 0.00131; integral 2.445
Island, charge-gap reduction estimate: 0.64 %
Island, total tunnel rate at peak: hbar*rate/kT = 0.0164
Island size: 1000 x 100 x 30 nm
Island electron density (rough): 180 per nm^3
Island level spacing: 0.0144 micro-eV
Island kT/spacing: 600
```
